# Common Lattice Constant and Stability of a Strain-Balanced Bilayer, part 2

Two flat cubic layers, grown coherently on a (001) plane, share one in-plane lattice constant \(a\). We ask which value balances their strains, and how reliable the answer is. The axes \(x,y\) lie along the in-plane cube axes and \(z\) along growth. Strain and stress are positive in tension, and 1 GPa nm = 1 N/m.

Layer \(i\) has free constant \(a_i\), fixed thickness \(t_i\), strain \(e_i=(a-a_i)/a_i\), stress \(\sigma_i=A_ie_i\) and biaxial modulus

\[
A=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}},
\]

where \(C_{11},C_{12}\) and the shear constant \(C_{44}\) are the cubic elastic constants. The harmonic energy per area \(E=\sum_iA_it_ie_i^2\) is least at

\[
a_0=\frac{K_1a_1+K_2a_2}{K_1+K_2},\qquad K_i=\frac{A_it_i}{a_i^2}.
\]

A thick substrate imposes \(a=a_s\). The net strain parameter is \(f=(a_0-a_s)/a_s\), positive for net compression.

**Section 8.** With \(\phi=K_1/(K_1+K_2)\) and \(s=\ln(K_1/K_2)\),

\[
\Delta a_0\simeq\phi(1-\phi)(a_1-a_2)\,\Delta s .
\]

**Section 9.** The weights \(A_it_i/a_i^2\) are a choice. Energy per free volume of a fixed number of cells gives \(A_it_i\), and the linear force condition gives \(A_it_i/a_i\). The results differ at second order in the misfit.

**Example.** One period is an 8 nm In\(_{0.15}\)Ga\(_{0.85}\)As well (layer 1) and a 10 nm GaAs\(_{0.8}\)P\(_{0.2}\) barrier (layer 2) on GaAs:

- \(a_1=0.571375\) nm, \(C_{11}=113.60\) GPa, \(C_{12}=52.65\) GPa, \(A_1=117.45\) GPa;
- \(a_2=0.561260\) nm, \(C_{11}=123.40\) GPa, \(C_{12}=55.60\) GPa, \(A_2=128.90\) GPa;
- \(a_s=0.5653\) nm.

Then \(\phi=0.413\), \(a_0=0.56544\) nm and \(f=2.4\times10^{-4}\); balance needs \(t_2=10.6\) nm. On GaAs, \(e_1=-1.06\%\), \(e_2=+0.72\%\), and Section 6 found

\[
\sigma_1t_1+\sigma_2t_2=-9.99+9.28=-0.71\ \text{N/m}.
\]

The separate large-misfit test has free constants 0.50 and 0.60 nm, thicknesses 3 and 5 nm, \(C_{11}=150\) and 90 GPa, and \(C_{12}=60\) and 45 GPa.

## 10. Anharmonic elasticity

Choosing the reference area carefully does not by itself make the theory accurate to second order, because the cubic term in the elastic energy also contributes there. Let

\[
E=\sum_iA_it_ie_i^2(1+\beta e_i),
\]

with one dimensionless \(\beta\) for both layers. A negative \(\beta\) makes a layer stiffer in compression and softer in tension. Since \(de_i/da=1/a_i\), the minimum satisfies

\[
\sum_i\frac{A_it_i}{a_i}(2e_i+3\beta e_i^2)=0 .
\]

Write the new minimum as \(a_0(1+\delta)\), and let \(e_i^0\) be the strains at \(a_0\). To leading order \(e_i=e_i^0+\delta\). The harmonic condition says that \(\sum_i(A_it_i/a_i)e_i^0=0\), so those terms drop out:

\[
2\delta\sum_i\frac{A_it_i}{a_i}
+3\beta\sum_i\frac{A_it_i}{a_i}(e_i^0)^2=0 .
\]

At this order the factors \(1/a_i\) may be treated as equal. With \(w_i=A_it_i/(A_1t_1+A_2t_2)\),

\[
\delta\simeq-\frac{3\beta}{2}\sum_iw_i(e_i^0)^2 .
\]

The squares add even though the strains have opposite signs. For \(\beta<0\) the compressed layer gains stiffness and the stretched layer loses it, and both changes push \(a_0\) towards the larger free constant.

Take \(\beta=-3\) as a round model value, not a measured property of these alloys. In the example \(w_1=0.42\), \(e_1^0=-1.04\%\) and \(e_2^0=0.74\%\), so the weighted square is \(7.8\times10^{-5}\) and \(\delta=3.5\times10^{-4}\). Direct minimization of the anharmonic energy gives the same value to two digits. The shift exceeds the harmonic net strain of \(2.4\times10^{-4}\). Under this assumption, a harmonic calculation cannot establish balance to better than a few parts in \(10^4\). By Section 8, compensating this shift would require a barrier about 8% thicker. The shift adds to the choice of weights of Section 9. If the cubic energy is taken per free volume of a fixed number of cells, the harmonic weights are \(A_it_i\), the net strain becomes about \(7.5\times10^{-4}\), and balance needs a barrier close to 12 nm.

## 11. Composition and temperature

Raising the indium fraction by 0.01 increases \(a_1\) by 0.000405 nm. At fixed weights this moves \(a_0\) by \(0.413\times0.000405\) nm, a relative \(3.0\times10^{-4}\). The well also becomes slightly softer and \(a_1^2\) slightly larger, which reduces its weight. The complete calculation gives \(2.7\times10^{-4}\). A composition error of 0.01 therefore matters as much as the calculated net strain.

On heating by \(\Delta T\), each free constant grows by the factor \(1+\alpha_i\Delta T\). To leading order, with elastic constants and thicknesses held fixed, the net strain changes by

\[
\Delta f\simeq\left[\phi\alpha_1+(1-\phi)\alpha_2-\alpha_s\right]\Delta T .
\]

The interpolated expansion coefficients are \(5.775\times10^{-6}\) K\(^{-1}\) for the well and \(5.8\times10^{-6}\) K\(^{-1}\) for the barrier, against \(6.0\times10^{-6}\) K\(^{-1}\) for GaAs. For \(\Delta T=600\) K, a rough difference between room and growth temperature, \(f\) changes by \(-1.3\times10^{-4}\), to \(1.2\times10^{-4}\). This change is a small difference between rough coefficients. With \(5.0\times10^{-6}\) and \(5.9\times10^{-6}\) K\(^{-1}\) for InAs and GaP, instead of the listed \(4.5\times10^{-6}\) and \(5.0\times10^{-6}\) K\(^{-1}\), it would be only \(-0.4\times10^{-4}\). In general, a period balanced at one temperature is not precisely balanced at the other, and the size of the effect requires accurate expansion data.

## 12. Relaxation by misfit dislocations

Losing coherence becomes energetically favourable when a dislocation releases more elastic energy than it costs. Consider a film of thickness \(h\), modulus \(A\) and biaxial strain of magnitude \(|f|\). The usual 60° dislocation has a Burgers vector of length \(b=a_s/\sqrt2\), whose edge component in the film plane is \(b/2\). One such line in a film of width \(L\) reduces the strain along one axis by \(b/(2L)\). The stress along that axis is \(A|f|\), so the energy released per length of line is

\[
A|f|\,h\,L\,\frac{b}{2L}=\frac{A|f|\,b\,h}{2}.
\]

The cost is estimated with isotropic elasticity, shear modulus \(G\) and Poisson ratio \(\nu\). For a Burgers vector component \(b_s\) along the line (screw part), the shear strain at distance \(r\) is \(b_s/(2\pi r)\). Integrating its energy from \(r=b\) to \(r=h\) gives

\[
\int_b^h\frac G2\left(\frac{b_s}{2\pi r}\right)^2 2\pi r\,dr
=\frac{Gb_s^2}{4\pi}\ln\frac hb .
\]

For a perpendicular component \(b_e\) (edge part), use temporary axes with \(x\) along \(b_e\) and \(y\) normal to the slip plane. The stress function \(-Dy\ln r\) gives the shear stress \(D/x\) on \(y=0\). It also gives

\[
\sigma_{xx}=-D\left(\frac{3y}{r^2}-\frac{2y^3}{r^4}\right),\qquad
\sigma_{yy}=-D\left(\frac{y}{r^2}-\frac{2x^2y}{r^4}\right).
\]

Integrated over all \(x\) at fixed \(y>0\), these yield \(-2\pi D\) and 0. In plane strain \(e_{xx}=[(1-\nu)\sigma_{xx}-\nu\sigma_{yy}]/(2G)\), so the material above the slip plane shortens by \(\pi(1-\nu)D/G\), and the material below lengthens equally. The relative displacement must be \(b_e\), hence \(D=Gb_e/[2\pi(1-\nu)]\). The work of making the cut is

\[
\frac{b_e}{2}\int_b^h\frac{D}{x}\,dx=\frac{Gb_e^2}{4\pi(1-\nu)}\ln\frac hb .
\]

The two parts involve different strain components, so their energies add. For a 60° line \(b_s^2=b^2/4\) and \(b_e^2=3b^2/4\), and the sum of the prefactors is

\[
W_0=\frac{Gb^2}{4\pi}\left[\frac14+\frac{3}{4(1-\nu)}\right]
=\frac{Gb^2(1-\nu/4)}{4\pi(1-\nu)} .
\]

Replacing \(\ln(h/b)\) by \(\ln(h/b)+1\) is a rough allowance for the core. The critical thickness \(h_c\) then satisfies

\[
\frac{A|f|\,b\,h_c}{2}=W_0\left(\ln\frac{h_c}{b}+1\right).
\]

For the well alone, \(|e_1|\) takes the place of \(|f|\). Uniform-strain averages of the cubic constants give \(G=45.9\) GPa and \(\nu=0.24\). With \(b=0.400\) nm, \(W_0=0.72\) GPa nm\(^2\), and the release is 0.250 GPa nm\(^2\) per nm of thickness. The solution is \(h_c\simeq13\) nm, above the 8 nm of the well. Without the core allowance it would be 9 nm, so the margin is uncertain. Anisotropic elasticity lowers \(W_0\) to 0.69 GPa nm\(^2\) and these two values to about 12 and 8.5 nm.

For the whole stack, take the driving strain to be \(f=2.4\times10^{-4}\). Thickness-averaged constants give \(h_c\simeq1.1\) µm, or roughly 60 periods of 18 nm. This choice corresponds to a force of 0.54 N/m per period. The linear net force on GaAs found in Section 6 is 0.71 N/m, and using it instead gives about 0.8 µm, or 46 periods. The difference comes from the choice of weights discussed in Section 9. The estimate also inherits the other uncertainties of \(f\). If the anharmonic shift is added, \(f=5.9\times10^{-4}\), and the same equation gives about 0.4 µm, or a little over 20 periods; with the weights \(A_it_i\) the net strain is larger (Section 10) and the count smaller. These counts are for stacks of complete periods. During growth the stack also ends at times on a well whose force, about 10 N/m, is not yet compensated. Adding this force lowers the three estimates to about 40, 30 and 14 periods. All of them are energy-balance estimates and contain no barrier to forming or moving dislocations.

## 13. Surface ripples are not balanced away

A stressed surface can lower its elastic energy by becoming wavy. Let the top layer, of in-plane stress \(\sigma\), have the surface \(z=h(x)=h_0\cos kx\), with \(kh_0\ll1\) and \(h_0\) small enough that the ripple stays within this layer. The mean height is fixed. Let \(u_x\) be the additional displacement.

The term in the elastic energy that couples \(\sigma\) to the additional strain is \(\int\sigma\,\partial_xu_x\,dx\,dz\), taken over \(z<h(x)\). Integrating along \(x\) over one wavelength leaves a contribution from the sloping surface alone:

\[
\int\!\!\int_{z<h}\sigma\,\partial_xu_x\,dz\,dx=-\sigma\int h'(x)\,u_x\,dx .
\]

A buried layer with flat interfaces contributes zero, because \(u_x\) is periodic at each depth. The material thus responds to a surface shear traction \(\sigma h'(x)\) set by the top layer's own stress. As long as the buried interfaces are flat, the opposite stress of the layer beneath does not cancel it. A wavy buried interface, such as one left by a ripple of an earlier layer, carries a traction of its own, set by the jump in stress across it. If the first buried interface follows the surface in phase and with equal amplitude, its coupling to the surface offsets the elastic driving force on the ripple, and for wavelengths of 150 to 300 nm in the example it reverses its sign. The results below apply to flat buried interfaces only.

Take equal elastic constants throughout the depth reached by the ripple. A traction \(\tau\sin kx\) produces a surface displacement \((S\tau/k)\sin kx\), where \(S\) is a compliance. The additional strains obey plane strain, \(e_{xx}=b_{11}\sigma_{xx}+b_{12}\sigma_{zz}\), with

\[
b_{11}=\frac{C_{11}}{C_{11}^2-C_{12}^2},\quad
b_{12}=\frac{-C_{12}}{C_{11}^2-C_{12}^2},\quad
b_{66}=\frac1{C_{44}} .
\]

Use a stress function \(\varphi\) with \(\sigma_{xx}=\varphi_{zz}\), \(\sigma_{zz}=\varphi_{xx}\) and \(\sigma_{xz}=-\varphi_{xz}\), which satisfies equilibrium. Strain compatibility for \(\varphi\propto e^{pkz}\cos kx\) requires

\[
b_{11}p^4-(2b_{12}+b_{66})p^2+b_{11}=0 .
\]

The two roots that decay into the crystal satisfy \(p_1p_2=1\) and \(p_1^2+p_2^2=(2b_{12}+b_{66})/b_{11}\). The combination \(\varphi=B(e^{p_1kz}-e^{p_2kz})\cos kx\) has no normal stress at \(z=0\). There its shear amplitude is \(\tau=Bk^2(p_1-p_2)\), and \(\sigma_{xx}=Bk^2(p_1^2-p_2^2)\cos kx=\tau(p_1+p_2)\cos kx\). Since \(\partial_xu_x=b_{11}\sigma_{xx}\),

\[
S=b_{11}(p_1+p_2)=b_{11}\sqrt{2+\frac{2b_{12}+b_{66}}{b_{11}}} .
\]

For the well this gives \(S=0.01829\) GPa\(^{-1}\), and a finite-element solution of the half space agrees to the digits shown.

At equilibrium the quadratic strain energy is half the work of the traction, so the net elastic change is minus one half of that work. The traction amplitude is \(\sigma kh_0\), and the mean of \(\sin^2kx\) is \(\tfrac12\). The elastic change per area is \(-S\sigma^2kh_0^2/4\). The surface lengthens by the mean of \(h'^2/2\), which costs \(\gamma k^2h_0^2/4\) for a constant surface energy \(\gamma\). Together,

\[
\Delta F=\frac{h_0^2k}{4}\left(\gamma k-S\sigma^2\right),
\qquad
\lambda_c=\frac{2\pi\gamma}{S\sigma^2}.
\]

Ripples with their wavevector along a cube axis lower the energy if they are longer than \(\lambda_c\). In this linear model, with \(\gamma\) independent of strain, the sign of \(\sigma\) is irrelevant. With a rough \(\gamma=0.7\) J/m\(^2\), a well at the surface has

\[
\lambda_c=\frac{2\pi\times0.7}{0.01829\times(1.249)^2}\ \text{nm}\simeq150\ \text{nm},
\]

and a barrier at the surface, with its smaller stress, has about 310 nm. For a wavevector along [110] the crystal responds more stiffly, and the two lengths become about 180 and 350 nm. All four values use the top layer's elastic constants at every depth. The constants of the actual layers and substrate change them by about 3%. At fixed compositions and substrate, changing \(t_2\) to improve the balance leaves these lengths almost unchanged. The result says which ripples are energetically favoured, not how fast they grow. It fails for a faceted surface, whose energy is not a smooth function of slope.

## 14. The real case

Strain-balanced InGaAs/GaAsP quantum wells on GaAs are used in solar cells and other optoelectronic devices. Indium fractions of roughly 0.1 to 0.2 and layers of several to some tens of nanometres are typical, so the example is not extreme. Real layers do not have perfectly known, uniform compositions, and an error of 0.01 in the indium fraction alone moves \(a_0\) by \(2.7\times10^{-4}\). The formula is therefore a starting point for choosing thicknesses when the layers are coherent and flat and the strains are near 1%. Final adjustment needs the strain of the actual stack, at a stated temperature. A small net strain does not by itself ensure smooth growth, because, above flat buried interfaces, the energetic tendency to ripple depends on the stress of the layer at the surface; ripples already buried in the stack modify this tendency.

## Values computed for the example and the checks

```
Large-misfit test: full minimum 0.539136 nm, formula 0.539136 nm
  same case, per-cell energy 0.548077 nm, linear force 0.543554 nm
Rough inputs: a (nm), C11, C12, C44 (GPa), expansion (1e-6/K)
  GaAs: 0.5653, 119, 54, 59, 6.0
  InAs: 0.6058, 83, 45, 40, 4.5
  GaP: 0.5451, 141, 62, 70, 5.0
In fraction of well 0.15, P fraction of barrier 0.20
well: thickness 8.0 nm, free constant 0.571375 nm
  C11 113.60, C12 52.65, C44 56.15, A 117.45 GPa
  K = A t/a^2: 2878.0 GPa/nm
  on GaAs: strain -1.0632 %, stress -1.2487 GPa
barrier: thickness 10.0 nm, free constant 0.561260 nm
  C11 123.40, C12 55.60, C44 61.20, A 128.90 GPa
  K = A t/a^2: 4091.8 GPa/nm
  on GaAs: strain 0.7198 %, stress 0.9278 GPa
Balanced constant a0: 0.565437 nm = 5.65437 angstrom
Net strain (a0-a_s)/a_s: 2.418e-04
Thickness-only mean: 0.565756 nm
  its relative offset from GaAs: 8.059e-04
Barrier thickness for exact balance: 10.576 nm
Minimum energy: 0.17287 J/m^2 = 1.0790 eV/nm^2
Energy on GaAs: 0.17300 J/m^2, excess 1.303e-04 J/m^2
Net force per width on GaAs: -0.7117 N/m
Means, weights At, At/a, At/a^2: 0.565525, 0.565481, 0.565437 nm
First minus third, relative: 1.554e-04, estimate 1.560e-04
Anharmonic beta -3.0: relative shift 3.488e-04, estimate 3.491e-04
In fraction +0.01: relative shift of a0 2.726e-04
Heating by 600 K: net strain 1.161e-04, change -1.257e-04
Rough critical thickness, well alone: 12.9 nm
Rough critical thickness, whole stack: 1133 nm, 62 periods
Rough surface energy: 0.70 J/m^2
Ripple compliance S, well: 0.018290 1/GPa, finite elements 0.018290
Ripple compliance S, barrier: 0.016726 1/GPa, finite elements 0.016726
Critical ripple wavelength: well 154 nm, barrier 305 nm
```
